**Recovering desorption barriers and prefactors at fixed coverage**

The program simulates thermal-desorption traces and recovers the barrier $E(\theta)$ and prefactor $\nu(\theta)$ from lines of $\ln r$ against $1/kT$ at fixed coverage $\theta$, where $r=-d\theta/dt$, $T$ is temperature and $k$ is Boltzmann's constant. It asserts that noiseless fits at seven coverages return the input barriers within 0.5 meV and $\ln\nu$ within 0.01; their largest barrier error is 0.11 meV, with samples every 0.25 K. It also asserts the formulas for the slope along a single trace, the leverage for constant kinetics, and the effects of noise, baseline offset and pumping lag. At 0.5 ML the slope of $\ln(r/\theta)$ against $-1/kT$ along the trace that starts at 0.95 ML is 1.83 eV, although the barrier is 2.47 eV. Random noise gives a barrier scatter of 0.032 eV there, strongly correlated with the prefactor error. A pumping lag of 0.2 s shifts the barrier by 2.4 meV for traces at one heating rate and by −96 meV for the set with mixed heating rates; the asserted correction removes the latter shift. Traces generated with hydrogen pairing on dimers return a barrier 57 meV below the elementary one at 0.1 ML, in asserted agreement with the pairing formula.

## Verification by program

```python
"""
Result under test: desorption traces that pass one coverage theta at different
temperatures T give ln(rate) linear in 1/(k T); the slope is -E(theta) and the
intercept is ln(nu(theta)*theta), for any coverage dependence of E and nu.
theta: coverage (ML), rate = -dtheta/dt (ML/s), beta: heating rate (K/s),
E: barrier (eV), nu: prefactor (1/s), k: Boltzmann constant (eV/K).
The traces come from numerical integration of the rate equation. The analysis
sees only temperature, signal and heating rate.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.signal import savgol_filter, savgol_coeffs

k = const.k / const.e
T_grid = np.linspace(550.0, 900.0, 1401)
dT = T_grid[1] - T_grid[0]


def barrier(theta):
    return 2.50 - 0.12 * theta**2


def log_nu(theta):
    return np.log(2e15) - 0.8 * theta


def barrier_slope(theta):
    return -0.24 * theta


LOG_NU_SLOPE = -0.8


def site_rate(theta, T):
    return np.exp(log_nu(theta) - barrier(theta) / (k * T))


def simulate(start, beta, law=site_rate):
    """Coverage and desorption rate on T_grid; log coverage is integrated."""
    sol = solve_ivp(lambda T, y: [-law(np.exp(y[0]), T) / beta],
                    (T_grid[0], T_grid[-1]), [np.log(start)],
                    method="DOP853", t_eval=T_grid, rtol=1e-10, atol=1e-10,
                    max_step=5.0)
    assert sol.success
    theta = np.exp(sol.y[0])
    return theta, theta * law(theta, T_grid)


def remaining_coverage(T, rate, beta):
    cells = 0.5 * (rate[1:] + rate[:-1]) * np.diff(T) / beta
    return np.append(np.cumsum(cells[::-1])[::-1], 0.0)


def read_isostere(traces, target):
    """Temperature and rate at which each trace passes the target coverage."""
    temps, rates = [], []
    for T, rate, beta in traces:
        cover = remaining_coverage(T, rate, beta)
        if cover[0] > 1.02 * target:
            T_star = np.interp(-target, -cover, T)
            temps.append(T_star)
            rates.append(np.interp(T_star, T, rate))
    return np.array(temps), np.array(rates)


def centred(temps, rates):
    x, w = 1 / (k * temps), rates**2
    mean = np.sum(w * x) / np.sum(w)
    return x - mean, w, mean


def recover(traces, target):
    """Weighted Arrhenius line: barrier (eV) and ln(prefactor * s)."""
    temps, rates = read_isostere(traces, target)
    dx, w, x_mean = centred(temps, rates)
    y = np.log(rates)
    E = -np.sum(w * dx * y) / np.sum(w * dx**2)
    return E, np.sum(w * y) / np.sum(w) + E * x_mean - np.log(target)


def predicted_shift(temps, rates, u):
    """First-order barrier error caused by departures u from the line."""
    dx, w, _ = centred(temps, rates)
    return -np.sum(w * dx * u) / np.sum(w * dx**2)


def coverage_gain(theta, T):
    """Derivative of ln(rate) with coverage at fixed temperature."""
    return 1 / theta + LOG_NU_SLOPE - barrier_slope(theta) / (k * T)


# ---- noiseless recovery against the input laws ----
starts = np.arange(0.15, 0.96, 0.10)
beta_A = 2.0
sim_A = [simulate(s, beta_A) for s in starts]
A = [(T_grid, rate, beta_A) for _, rate in sim_A]
betas_B = [0.5, 1.0, 2.0, 4.0, 8.0]
sim_B = [simulate(0.95, b) for b in betas_B]
B = [(T_grid, s[1], b) for s, b in zip(sim_B, betas_B)]
targets = np.arange(1, 8) / 10
print("Design A: heating rate %.1f K/s, starts %.2f to %.2f ML, %d traces"
      % (beta_A, starts[0], starts[-1], len(starts)))
print("Design B: start 0.95 ML, heating rates (K/s):", betas_B)
i_peak = np.argmax(A[-1][1])
peak_rate = A[-1][1][i_peak]
print("Peak of 0.95 ML trace, A: %.1f K, %.4f ML/s"
      % (T_grid[i_peak], peak_rate))
print("theta(ML) traces Tmin(K) Tmax(K) E_in(eV) E_fit(eV)"
      " log10(nu s)_in log10(nu s)_fit")
coarse = [(T[::8], r[::8], b) for T, r, b in A]
err_fine, err_coarse = [], []
for th in targets:
    E_fit, ln_fit = recover(A, th)
    temps, _ = read_isostere(A, th)
    err_fine.append(abs(E_fit - barrier(th)))
    err_coarse.append(abs(recover(coarse, th)[0] - barrier(th)))
    assert err_fine[-1] < 5e-4 and abs(ln_fit - log_nu(th)) < 0.01
    print("%.1f  %d  %.1f  %.1f  %.4f  %.4f  %.3f  %.3f"
          % (th, len(temps), temps.min(), temps.max(), barrier(th), E_fit,
             log_nu(th) / np.log(10), ln_fit / np.log(10)))
assert max(err_fine) < max(err_coarse)
print("Largest barrier error, sampling %.2f K: %.4f meV; %.1f K: %.3f meV"
      % (dT, 1e3 * max(err_fine), 8 * dT, 1e3 * max(err_coarse)))

th = 0.5
T_A, r_A = read_isostere(A, th)
T_B, r_B = read_isostere(B, th)
for s, T, r in zip(starts[starts > th], T_A, r_A):
    print("A at 0.5 ML: start %.2f ML, T %.2f K, rate %.5f ML/s, "
          "1/kT %.4f 1/eV, ln rate %.4f" % (s, T, r, 1 / (k * T), np.log(r)))
E_A, E_B = recover(A, th)[0], recover(B, th)[0]
assert abs(E_B - barrier(th)) < 5e-4
print("Span of ln(rate) at 0.5 ML: A %.3f, B %.3f; B barrier %.4f eV"
      % (np.ptp(np.log(r_A)), np.ptp(np.log(r_B)), E_B))

# ---- slope along one trace, by finite differences ----
theta_1, rate_1 = sim_A[-1]
keep = theta_1 > 0.05
slope = np.gradient(np.log(rate_1[keep] / theta_1[keep]),
                    -1 / (k * T_grid[keep]))
E_trace = np.interp(T_A[-1], T_grid[keep], slope)
E_trace_formula = barrier(th) + r_A[-1] * T_A[-1] / beta_A * (
    barrier_slope(th) - k * T_A[-1] * LOG_NU_SLOPE)
assert abs(E_trace - E_trace_formula) < 0.005
print("Slope along the 0.95 ML trace at 0.5 ML: %.3f eV (formula %.3f eV)"
      % (E_trace, E_trace_formula))

# ---- leverage for constant kinetics ----
E_c, nu_c = 2.45, 1e15


def constant_law(theta, T):
    return nu_c * np.exp(-E_c / (k * T)) + 0.0 * theta


cases = [(0.55, 2.0), (0.95, 2.0), (0.95, 0.5), (0.95, 8.0)]
lever = []
for s, b in cases:
    theta_c, rate_c = simulate(s, b, constant_law)
    Tc, rc = read_isostere([(T_grid, rate_c, b)], th)
    lost = quad(lambda T: constant_law(0.0, T) / b, T_grid[0], Tc[0],
                epsabs=1e-11, epsrel=1e-10)[0]
    assert abs(lost - np.log(s / th)) < 1e-3
    lever.append((np.log(rc[0]), np.log(b * np.log(s / th)) -
                  2 * np.log(Tc[0])))
for name, i, j in [("start 0.55 to 0.95 ML", 0, 1),
                   ("heating 0.5 to 8 K/s", 2, 3)]:
    actual = lever[j][0] - lever[i][0]
    rule = lever[j][1] - lever[i][1]
    assert abs(actual - rule) < 0.01
    print("Constant kinetics, %s: span ln(rate) %.3f, rule %.3f"
          % (name, actual, rule))

# ---- random noise ----
sigma, window, repeats = 4e-4, 21, 500
rng = np.random.default_rng(7)
noise_targets = [0.2, 0.5, 0.7]
fits = np.zeros((repeats, 3, 2))
for n in range(repeats):
    noisy = [(T, savgol_filter(r + sigma * rng.standard_normal(r.size),
                               window, 2), b) for T, r, b in A]
    for m, target in enumerate(noise_targets):
        fits[n, m] = recover(noisy, target)
print("Noise per sample %.1e ML/s, smoothing window %.1f K, %d repeats"
      % (sigma, (window - 1) * dT, repeats))
smooth_gain = np.sum(savgol_coeffs(window, 2)**2)
dt = dT / beta_A
for m, target in enumerate(noise_targets):
    temps, rates = read_isostere(A, target)
    g = coverage_gain(target, temps)
    var_u = sigma**2 * (smooth_gain / rates**2 - g * dt / rates
                        + g**2 * dt**2 * (T_grid[-1] - temps) / dT)
    dx, w, x_mean = centred(temps, rates)
    sd_formula = np.sqrt(np.sum((w * dx)**2 * var_u)) / np.sum(w * dx**2)
    E_s, ln_s = fits[:, m, 0], fits[:, m, 1]
    sd = E_s.std(ddof=1)
    assert abs(sd / sd_formula - 1) < 0.15
    compensation = np.polyfit(E_s, ln_s, 1)[0]
    assert abs(compensation / x_mean - 1) < 0.03
    print("%.1f ML: mean E %.4f eV, sd %.4f eV (formula %.4f), "
          "sd log10(nu s) %.3f" % (target, E_s.mean(), sd, sd_formula,
                                  ln_s.std(ddof=1) / np.log(10)))
    if target == th:
        sd_in = np.std(ln_s - E_s * x_mean, ddof=1)
        sd_out = np.std(ln_s - E_s / (k * 923.0), ddof=1)
        assert sd_in < sd_out
        print("  d(ln nu)/dE %.2f 1/eV, 1/(k Tmean) %.2f 1/eV, Tmean %.1f K"
              % (compensation, x_mean, 1 / (k * x_mean)))
        print("  sd of ln(rate constant): %.4f at Tmean, %.4f at 923 K"
              % (sd_in, sd_out))

# ---- baseline offset and sensitivity error ----
offset = 1e-4
E_up = recover([(T, r + offset, b) for T, r, b in A], th)[0]
E_down = recover([(T, r - offset, b) for T, r, b in A], th)[0]
u = offset / r_A - coverage_gain(th, T_A) * offset * (
    T_grid[-1] - T_A) / beta_A
base_formula = predicted_shift(T_A, r_A, u)
assert abs((E_up - E_down) / 2 - base_formula) < (
    0.05 * abs(base_formula) + 2e-4)
print("Baseline offset %.1e ML/s: barrier shift %.2f meV (formula %.2f)"
      % (offset, 1e3 * (E_up - E_A), 1e3 * base_formula))
scale = 1.1
E_scaled, ln_scaled = recover([(T, scale * r, b) for T, r, b in A], th)
assert abs(E_scaled - barrier(th / scale)) < 5e-4
assert abs(ln_scaled - log_nu(th / scale)) < 0.01
print("Sensitivity 10 %% too high: barrier shift %.2f meV at 0.5 ML"
      % (1e3 * (E_scaled - E_A)))

# ---- pumping lag ----
volume_L, pump_L_s = 50.0, 250.0
tau = volume_L / pump_L_s


def pumped(rate, beta, lag):
    """Solve lag*dP/dt + P = rate, exactly for piecewise linear rate."""
    h = dT / beta
    decay = np.exp(-h / lag)
    P = np.empty_like(rate)
    P[0] = rate[0]
    for i in range(rate.size - 1):
        rise = (rate[i + 1] - rate[i]) / h
        P[i + 1] = (P[i] * decay + rate[i] * (1 - decay)
                    + rise * (h - lag * (1 - decay)))
    return P


def lagged(traces, lag):
    return [(T, pumped(r, b, lag), b) for T, r, b in traces]


lag_A, lag_B = lagged(A, tau), lagged(B, tau)
P_fast = lag_B[-1][1]
identity_gap = np.max(np.abs(remaining_coverage(T_grid, P_fast, betas_B[-1])
                             - sim_B[-1][0] - tau * P_fast))
assert identity_gap < 1e-4 < 0.01 < tau * P_fast.max()
small = 0.02
shift_small = recover(lagged(B, small), th)[0] - E_B
u = -barrier(th) * np.array(betas_B) * small / (k * T_B**2)
small_formula = predicted_shift(T_B, r_B, u)
assert abs(shift_small / small_formula - 1) < 0.10
shift_A = recover(lag_A, th)[0] - E_A
shift_B = recover(lag_B, th)[0] - E_B
assert abs(shift_A) < 0.1 * abs(shift_B)
repaired = [(T, P + tau * b * np.gradient(P, T), b) for T, P, b in lag_B]
E_repaired = recover(repaired, th)[0]
assert abs(E_repaired - barrier(th)) < 0.002
print("Chamber %.0f L, pump %.0f L/s, lag %.2f s" % (volume_L, pump_L_s, tau))
print("Lag barrier shift: A %.2f meV, B %.2f meV; B after repair %.4f eV"
      % (1e3 * shift_A, 1e3 * shift_B, E_repaired))
print("Lag 0.02 s, B: barrier shift %.2f meV (formula %.2f meV)"
      % (1e3 * shift_small, 1e3 * small_formula))

# ---- two halves of the sample at different temperatures ----
uneven = []
for d in (2.5, 5.0):
    mixed = [(T, 0.5 * (np.interp(T + d, T, r) + np.interp(T - d, T, r)), b)
             for T, r, b in A]
    uneven.append(recover(mixed, th)[0] - E_A)
assert 3.0 < uneven[1] / uneven[0] < 5.0
print("Sample halves at +-2.5 K: barrier shift %.2f meV; +-5 K: %.2f meV"
      % (1e3 * uneven[0], 1e3 * uneven[1]))

# ---- pairing of hydrogen on surface dimers ----
E_d, nu_d, eps = 2.50, 1e15, 0.25


def paired_per_site(theta, T):
    q = np.exp(eps / (k * T))
    b = 2 * q * theta + 1 - 2 * theta
    return 2 * q * theta / (b + np.sqrt(b * b - 4 * (q - 1) * q * theta**2))


def pairing_law(theta, T):
    return nu_d * np.exp(-E_d / (k * T)) * paired_per_site(theta, T)


pair_traces = [(T_grid, simulate(s, beta_A, pairing_law)[1], beta_A)
               for s in starts]
print("Pairing model: elementary barrier %.2f eV, prefactor %.1e 1/s, "
      "pairing energy %.2f eV" % (E_d, nu_d, eps))
for target in (0.1, 0.5):
    temps, rates = read_isostere(pair_traces, target)
    T_mean = 1 / (k * centred(temps, rates)[2])
    d = target * paired_per_site(target, T_mean)
    empty = 1 - 2 * target + d
    shift = -eps / (1 + d / empty + 2 * d / (target - d))
    found = recover(pair_traces, target)[0] - E_d
    assert abs(found - shift) < 0.08 * abs(shift) + 1e-3
    print("  %.1f ML: paired dimers %.4f, fitted minus elementary barrier "
          "%.1f meV (formula %.1f)" % (target, d, 1e3 * found, 1e3 * shift))

# ---- pressure and readsorption ----
lattice_nm, area_cm2, gas_T, sticking = 0.543, 1.0, 300.0, 1e-4
sites_cm2 = 2 / (lattice_nm * 1e-7)**2
m_H2 = 2 * (const.m_p + const.m_e)
molecules_s = peak_rate * sites_cm2 * area_cm2 / 2
pressure_Pa = molecules_s * const.k * gas_T / (pump_L_s * 1e-3)
impinging = pressure_Pa / np.sqrt(2 * np.pi * m_H2 * const.k * gas_T)
fraction = sticking * impinging * area_cm2 * 1e-4 / molecules_s
v0 = np.sqrt(const.k * gas_T / m_H2)
mean_flux_speed = v0 * quad(lambda z: z * np.exp(-z * z / 2)
                            / np.sqrt(2 * np.pi), 0, 12)[0]
fraction_direct = sticking * mean_flux_speed * area_cm2 * 1e-4 / (
    pump_L_s * 1e-3)
assert abs(fraction / fraction_direct - 1) < 1e-6
print("Si(100) site density %.2e 1/cm2, sample %.1f cm2, gas at %.0f K"
      % (sites_cm2, area_cm2, gas_T))
print("Peak H2 pressure rise %.2e Torr; readsorbed fraction %.1e "
      "at sticking %.0e" % (pressure_Pa / const.torr, fraction, sticking))
print("checks complete")
```

Running it gives:

```
Design A: heating rate 2.0 K/s, starts 0.15 to 0.95 ML, 9 traces
Design B: start 0.95 ML, heating rates (K/s): [0.5, 1.0, 2.0, 4.0, 8.0]
Peak of 0.95 ML trace, A: 771.8 K, 0.0274 ML/s
theta(ML) traces Tmin(K) Tmax(K) E_in(eV) E_fit(eV) log10(nu s)_in log10(nu s)_fit
0.1  9  757.3  788.7  2.4988  2.4987  15.266  15.266
0.2  8  746.5  780.1  2.4952  2.4951  15.232  15.231
0.3  7  739.3  772.7  2.4892  2.4892  15.197  15.196
0.4  6  733.3  765.3  2.4808  2.4808  15.162  15.162
0.5  5  727.7  757.6  2.4700  2.4700  15.127  15.127
0.6  4  722.1  749.1  2.4568  2.4568  15.093  15.092
0.7  3  716.2  739.1  2.4412  2.4412  15.058  15.058
Largest barrier error, sampling 0.25 K: 0.1125 meV; 2.0 K: 9.200 meV
A at 0.5 ML: start 0.55 ML, T 727.71 K, rate 0.00525 ML/s, 1/kT 15.9466 1/eV, ln rate -5.2492
A at 0.5 ML: start 0.65 ML, T 744.81 K, rate 0.01297 ML/s, 1/kT 15.5805 1/eV, ln rate -4.3451
A at 0.5 ML: start 0.75 ML, T 751.64 K, rate 0.01840 ML/s, 1/kT 15.4389 1/eV, ln rate -3.9952
A at 0.5 ML: start 0.85 ML, T 755.38 K, rate 0.02222 ML/s, 1/kT 15.3625 1/eV, ln rate -3.8067
A at 0.5 ML: start 0.95 ML, T 757.62 K, rate 0.02486 ML/s, 1/kT 15.3171 1/eV, ln rate -3.6946
Span of ln(rate) at 0.5 ML: A 1.555, B 2.663; B barrier 2.4700 eV
Slope along the 0.95 ML trace at 0.5 ML: 1.832 eV (formula 1.832 eV)
Constant kinetics, start 0.55 to 0.95 ML: span ln(rate) 1.814, rule 1.812
Constant kinetics, heating 0.5 to 8 K/s: span ln(rate) 2.635, rule 2.631
Noise per sample 4.0e-04 ML/s, smoothing window 5.0 K, 500 repeats
0.2 ML: mean E 2.4940 eV, sd 0.0290 eV (formula 0.0289), sd log10(nu s) 0.188
0.5 ML: mean E 2.4677 eV, sd 0.0318 eV (formula 0.0318), sd log10(nu s) 0.213
  d(ln nu)/dE 15.40 1/eV, 1/(k Tmean) 15.39 1/eV, Tmean 753.9 K
  sd of ln(rate constant): 0.0036 at Tmean, 0.0901 at 923 K
0.7 ML: mean E 2.4381 eV, sd 0.0505 eV (formula 0.0493), sd log10(nu s) 0.346
Baseline offset 1.0e-04 ML/s: barrier shift -9.69 meV (formula -10.56)
Sensitivity 10 % too high: barrier shift 5.19 meV at 0.5 ML
Chamber 50 L, pump 250 L/s, lag 0.20 s
Lag barrier shift: A 2.37 meV, B -96.46 meV; B after repair 2.4700 eV
Lag 0.02 s, B: barrier shift -10.00 meV (formula -10.05 meV)
Sample halves at +-2.5 K: barrier shift -9.94 meV; +-5 K: -39.58 meV
Pairing model: elementary barrier 2.50 eV, prefactor 1.0e+15 1/s, pairing energy 0.25 eV
  0.1 ML: paired dimers 0.0619, fitted minus elementary barrier -56.9 meV (formula -57.9)
  0.5 ML: paired dimers 0.4333, fitted minus elementary barrier -16.4 meV (formula -16.7)
Si(100) site density 6.78e+14 1/cm2, sample 1.0 cm2, gas at 300 K
Peak H2 pressure rise 1.16e-09 Torr; readsorbed fraction 1.8e-05 at sticking 1e-04
checks complete
```
